# Crossings of Two Displaced Trap Parabolas with Unequal Curvatures

## The problem

An electron in a two-dimensional channel can be captured by a defect in the gate insulator. Describe the atoms around the defect by one coordinate \(q\), with the energies

\[
V_1(q)=\tfrac12 k_1q^2,\qquad V_2(q)=\tfrac12 k_2(q-d)^2+\Delta E .
\]

Curve 1 holds before capture, with the electron at the channel band edge and the trap empty. Curve 2 holds after capture. The spring constants \(k_1,k_2\) are positive, the displacement \(d\) is positive, and the offset \(\Delta E\) is the minimum of curve 2 minus that of curve 1; it may have either sign.

The atoms are treated classically. The electron changes state so fast that the atoms keep their positions and momenta. Their kinetic energy is then unchanged, and conservation of the total energy requires \(V_1(q)=V_2(q)\). Each real solution is a classical transition point.

(a) Which parameters give two, one or no transition points?

(b) Find the points in a form that also works for equal curvatures, and decide which has the lower barrier.

(c) For given \(S_1=\tfrac12k_1d^2\) and \(S_2=\tfrac12k_2d^2\), find a window of offsets in which a crossing between the two minima is guaranteed, whichever curve is stiffer.

(d) A defect has relaxation energies \(S_1=\tfrac12k_1d^2=0.40\) eV and \(S_2=\tfrac12k_2d^2=0.25\) eV. It lies \(z=0.7\) nm from the channel, and its offset at zero insulator field is \(-0.30\) eV. A positive gate field \(F\), taken as uniform, lowers the trap by \(eFz\). Find the transition points at 0, 2, 4 and 8 MV/cm, and the field at which their number changes. The temperature is 300 K throughout.

## Hints

1. Write \(V_1=V_2\) as a quadratic equation. For unequal curvatures, multiply it by the coefficient of \(q^2\) before completing the square.
2. One of the usual root formulas becomes \(0/0\) at equal curvatures. Multiply its numerator and denominator by a suitable sum.
3. For (c), look at the sign of \(V_1-V_2\) at the two minima.
4. For (d), measure \(q\) in units of \(d\). The spring constants then enter through \(S_1\) and \(S_2\) alone.

## Full solution

### (a) The number of crossings

Expanding the square in \(V_2\), multiplying \(V_1=V_2\) by 2 and moving everything to the left gives

\[
(k_1-k_2)q^2+2k_2d\,q-(k_2d^2+2\Delta E)=0 .
\]

Name the coefficients

\[
a=k_1-k_2,\qquad b=k_2d,\qquad c=k_2d^2+2\Delta E ,
\]

so that \(aq^2+2bq-c=0\). Suppose first that \(a\neq0\). Multiplying by \(a\) loses and adds no solutions. Adding \(b^2\) to both sides then gives

\[
(aq+b)^2=b^2+ac\equiv D .
\]

The right-hand side is

\[
D=k_2^2d^2+(k_1-k_2)k_2d^2+2(k_1-k_2)\Delta E
=k_1k_2d^2+2(k_1-k_2)\Delta E ,
\]

because the two terms in \(k_2^2d^2\) cancel. A real square equals \(D\) in two ways if \(D>0\), in one way if \(D=0\), and in none if \(D<0\).

To express this through energies, insert \(k_i=2S_i/d^2\):

\[
D=\frac{4W}{d^2},\qquad W=S_1S_2+(S_1-S_2)\Delta E .
\]

The condition \(W=0\) defines the threshold offset

\[
\Delta E_*=-\frac{S_1S_2}{S_1-S_2}.
\]

Solving \(W>0\) for \(\Delta E\) means dividing by \(S_1-S_2\), which reverses the inequality when this difference is negative. Hence:

- If \(k_1>k_2\), the threshold is negative. There are two crossings for \(\Delta E>\Delta E_*\), one at equality, and none below it.
- If \(k_1<k_2\), the threshold is positive. There are two crossings for \(\Delta E<\Delta E_*\), one at equality, and none above it.
- If \(k_1=k_2=k\), the quadratic term is absent and the linear equation has one solution, \(q=d/2+\Delta E/(kd)\), for every offset.

The geometry agrees. Far from both minima the steeper parabola is the higher one. Crossings are lost when the flatter parabola has been lowered so far that it lies below the steeper one everywhere.

### (b) The positions and the barriers

For \(D>0\) and \(a\neq0\) the roots are \(q=(-b\pm\sqrt D)/a\). In the root with the plus sign, multiply numerator and denominator by \(b+\sqrt D\). The numerator becomes \(D-b^2=ac\), and \(a\) cancels:

\[
q_{\rm near}=\frac{k_2d^2+2\Delta E}{k_2d+\sqrt D},\qquad
q_{\rm far}=-\frac{k_2d+\sqrt D}{k_1-k_2}.
\]

As \(k_1\to k_2=k\), \(\sqrt D\to kd\). The first root tends to \((kd^2+2\Delta E)/(2kd)\), which is the equal-curvature result, while the second moves to infinity. At a fixed offset, a sufficiently small difference in curvature therefore adds a remote crossing and hardly moves the near one. The larger the offset, the smaller this difference must be.

The names are justified by

\[
|q_{\rm near}|=\frac{|\sqrt D-b|}{|a|}<\frac{\sqrt D+b}{|a|}=|q_{\rm far}|,
\]

since \(b\) and \(\sqrt D\) are both positive. The energy at a crossing is \(\tfrac12k_1q^2\), so the near crossing is the lower one. Emission passes through the same points, with energies measured from \(\Delta E\), and the order is unchanged.

With \(x=q/d\), the positions become

\[
x_{\rm near}=\frac{S_2+\Delta E}{S_2+\sqrt W},\qquad
x_{\rm far}=-\frac{S_2+\sqrt W}{S_1-S_2}.
\]

The capture and emission barriers at either crossing are

\[
\varepsilon_{12}=S_1x^2,\qquad
\varepsilon_{21}=\varepsilon_{12}-\Delta E=S_2(1-x)^2 ,
\]

where the last form follows from \(V_1=V_2\).

At threshold \(W=0\), both roots merge at

\[
x_*=-\frac{S_2}{S_1-S_2},\qquad
\varepsilon_{12}^*=\frac{S_1S_2^2}{(S_1-S_2)^2}.
\]

The difference of slopes at a crossing is

\[
V_1'-V_2'=k_1q-k_2(q-d)=aq+b=\pm\sqrt D .
\]

It vanishes at threshold, so the curves touch there without passing through each other. A transition formula that replaces them by two straight lines of different slope, such as the Landau–Zener formula, cannot be used at that point.

### (c) The guaranteed window

At the two minima,

\[
V_1(0)-V_2(0)=-(S_2+\Delta E),\qquad
V_1(d)-V_2(d)=S_1-\Delta E .
\]

If

\[
-S_2<\Delta E<S_1 ,
\]

the first difference is negative and the second positive, so the curves cross between the minima. A polynomial of degree at most two with opposite signs at the ends of an interval has one root inside it. For unequal curvatures the second root lies outside.

The inner root is the near one. In this window \(S_2+\Delta E>0\), which makes \(x_{\rm near}\) positive. It is below 1 if \(\Delta E<\sqrt W\). This is clear for \(\Delta E\le0\), since \(W>0\) here. For \(\Delta E>0\) it follows from

\[
W-\Delta E^2=(S_1-\Delta E)(S_2+\Delta E)>0 .
\]

Crossings can thus be lost only outside the window. At \(\Delta E=-S_2\) the near crossing sits at the minimum of curve 1 and the capture barrier is zero. Below that offset the crossing has \(x<0\), on the side of curve 1 away from curve 2.

To see how the barrier then changes, write the crossing condition as \(S_1x^2-S_2(1-x)^2=\Delta E\). The derivative of the left side with respect to \(x\) is \(2[(S_1-S_2)x+S_2]\), which equals \(2\sqrt W\) on the near branch. Therefore

\[
\frac{dx_{\rm near}}{d\Delta E}=\frac1{2\sqrt W},\qquad
\frac{d\varepsilon_{12}}{d\Delta E}=\frac{S_1x_{\rm near}}{\sqrt W}.
\]

For \(x_{\rm near}<0\), lowering the trap raises the capture barrier.

### (d) The numerical case

A field of 1 MV/cm is 0.1 V/nm, so over 0.7 nm it lowers the trap by 0.070 eV. With \(F\) in MV/cm,

\[
\Delta E=(-0.30-0.070F)\ \text{eV}.
\]

At 2 MV/cm the offset is \(-0.44\) eV, and

\[
W=0.40\times0.25+0.15\times(-0.44)=0.034\ \text{eV}^2,\qquad
\sqrt W=0.184\ \text{eV}.
\]

The crossings follow:

\[
x_{\rm near}=\frac{0.25-0.44}{0.25+0.184}=-0.437,\qquad
x_{\rm far}=-\frac{0.25+0.184}{0.15}=-2.90 .
\]

With one more digit of \(x_{\rm near}\) kept, the near capture barrier is \(0.40\times0.4374^2=0.077\) eV, and the emission barrier is \(0.077+0.44=0.517\) eV. The same steps give the other rows.

| \(F\) (MV/cm) | \(x_{\rm near}\) | near barrier (eV) | \(x_{\rm far}\) | far barrier (eV) |
|---|---|---|---|---|
| 0 | −0.103 | 0.004 | −3.23 | 4.17 |
| 2 | −0.437 | 0.077 | −2.90 | 3.35 |
| 4 | −0.907 | 0.329 | −2.43 | 2.36 |

At zero field the offset, \(-0.30\) eV, already lies below \(-S_2=-0.25\) eV. This is why the near barrier grows with field throughout the table.

The crossings merge at

\[
\Delta E_*=-\frac{0.10}{0.15}=-0.667\ \text{eV},\qquad
F_*=\frac{-0.30+0.667}{0.070}=5.24\ \text{MV/cm}.
\]

There \(x_*=-1.67\) and the barrier is 1.11 eV. At 8 MV/cm the offset is \(-0.86\) eV and \(W=-0.029\ \text{eV}^2\), so no transition point exists.

### Does capture stop at the threshold?

In classical mechanics it has become negligible earlier: at 300 K the Boltzmann factor of a 1.11 eV barrier is about \(2\times10^{-19}\). In quantum mechanics it does not stop, because vibrational wavefunctions overlap even where the potentials do not cross.

To size this, take a mode energy of 0.12 eV for curve 1 and a mode mass of 12 u. The mode energy of curve 2 is then \(0.12\sqrt{0.25/0.40}=0.095\) eV. To leading order in an electronic coupling that does not depend on \(q\), the capture rate is proportional to the thermal average of the squared vibrational overlaps per unit energy. The classical counterpart is the average of \(\delta(V_1-V_2)\) over the Boltzmann distribution in curve 1. In the quantum sum each line is given a Gaussian width of 0.04 eV.

| \(F\) (MV/cm) | classical (1/eV) | quantum (1/eV) |
|---|---|---|
| 2 | 0.31 | 0.94 |
| 4 | \(2.9\times10^{-5}\) | 0.24 |
| 8 | 0 | \(1.4\times10^{-3}\) |

With a width of 0.05 eV the last quantum value becomes \(1.7\times10^{-3}\), about a fifth larger, so the order of magnitude is the same for both widths. The classical column has no added width. With the same 0.04 eV its value at 4 MV/cm would rise to about \(2\times10^{-3}\), still about a hundred times below the quantum one. Between 2 and 8 MV/cm the quantum density falls by a factor of about 660, but it stays finite. The classical description fails here because \(k_BT=0.026\) eV is well below the mode energy. The threshold is a property of the two curves, and it must not be read as a field that switches capture off.

### The model beside a real device

The numbers in (d) are rough, round values meant for a weakly relaxing defect in a hexagonal boron nitride gate insulator under a MoS2 channel. With a breakdown field of roughly 10 MV/cm, the threshold lies at about half of breakdown. For a strongly relaxing trap, as in an amorphous oxide, take roughly \(S_1=2.5\) eV and \(S_2=2.0\) eV. The threshold offset is then \(-10\) eV. With the zero-field offset and depth held at the values above, the required field is 139 MV/cm, far beyond breakdown, so such a trap keeps both crossings at usable fields.

The position of the threshold is sensitive to the parabolic shape, since the curves touch well away from both minima. Replace \(V_1\) by \(S_1x^2(1+\gamma x)\). For \(\gamma=-0.02\) the two crossings found above merge at 4.8 MV/cm, and for \(\gamma=+0.02\) they merge at 5.9 MV/cm. The cubic term also adds a third crossing. For these two values of \(\gamma\) it lies at \(|x|>10\), where the cubic form cannot be trusted, so it is left out. The derivative of \(V_1-V_2\) with respect to \(x\) is now

\[
3\gamma S_1x^2+2(S_1-S_2)x+2S_2 .
\]

It has no real zero if \(\gamma>(S_1-S_2)^2/(6S_1S_2)=0.0375\). The difference then rises steadily through all values, so this model has exactly one crossing at every field, and the threshold is gone.

The channel electrons also have kinetic energy. An electron at energy \(E\) above the band edge sees the offset \(\Delta E-E\). For an insulator permittivity of 3.5, a channel mass of 0.5 electron masses and two valleys, the threshold field corresponds to about \(1.0\times10^{13}\ \text{cm}^{-2}\) electrons with a mean kinetic energy of 0.033 eV. For an electron of that energy the threshold field is about 0.5 MV/cm lower. The electron must also tunnel to the defect. For a 2.5 eV barrier and a barrier mass of 0.5 electron masses, this contributes a factor of about \(4\times10^{-4}\) to the rate at the threshold field, and it leaves the number of crossings unchanged.

More digits are given in the numerical output below.

## Variation 1: the curvatures exchanged

Let \(S_1=0.25\) eV and \(S_2=0.40\) eV, with the zero-field offset and the depth unchanged. At which field are the crossings lost?

Now \(k_1<k_2\), and the threshold offset is positive:

\[
\Delta E_*=\frac{0.25\times0.40}{0.40-0.25}=0.667\ \text{eV},\qquad
x_*=\frac{0.40}{0.15}=2.67 .
\]

The curves touch beyond the minimum of curve 2, at a capture barrier of \(0.25\times2.67^2=1.78\) eV. Crossings are lost when the trap is raised, which requires a negative field:

\[
F_*=\frac{-0.30-0.667}{0.070}\approx-14\ \text{MV/cm}.
\]

Its magnitude exceeds the rough breakdown field. A positive field moves the offset away from the threshold, so both crossings remain. In this model, which state has the stiffer potential thus decides which field direction can remove the crossings. In a real device a negative gate field also depletes an electron channel, so few electrons would be left to capture.

## Variation 2: no displacement

Let \(d=0\). The relaxation energies vanish, so return to the spring constants. The crossing condition is

\[
(k_1-k_2)q^2=2\Delta E .
\]

For \(k_1\neq k_2\) there are two crossings if \((k_1-k_2)\Delta E>0\), one at \(q=0\) if \(\Delta E=0\), and none if the product is negative. The two crossings are at

\[
q=\pm\sqrt{\frac{2\Delta E}{k_1-k_2}},\qquad
\varepsilon_{12}=\tfrac12k_1q^2=\frac{k_1\Delta E}{k_1-k_2}.
\]

They have equal barriers. The strict order found in (b) relied on \(b=k_2d>0\), which no longer holds. For \(k_1=k_2\) the curves never meet if \(\Delta E\neq0\) and coincide everywhere if \(\Delta E=0\). The single crossing found for equal curvatures in (a) therefore needs a nonzero displacement.

## Computed values

```
INPUTS (rough, round)
S1, S2 = 0.40, 0.25 eV; offset at F=0 = -0.30 eV
trap depth = 0.7 nm; temperature = 300 K
mode energy 1 = 0.120 eV; mode mass = 12 u
rough breakdown field = 10 MV/cm
DERIVED
mode energy 2 = 0.0949 eV; kT = 0.02585 eV
k1, k2 = 662.3, 413.9 N/m; k1/k2 = 1.60
displacement d = 0.01391 nm
offset change per field = 0.070 eV per MV/cm
safe window of offset: -0.25 to 0.40 eV
field of zero capture barrier = -0.714 MV/cm
TWO CROSSINGS (positions in units of d)
F = 0.0 MV/cm: offset = -0.300 eV, S1*S2+(S1-S2)*offset = 0.05500 eV^2
  near: q/d = -0.1032, capture barrier = 0.0043 eV, emission = 0.3043 eV
  far:  q/d = -3.2301, capture barrier = 4.1735 eV
F = 2.0 MV/cm: offset = -0.440 eV, S1*S2+(S1-S2)*offset = 0.03400 eV^2
  near: q/d = -0.4374, capture barrier = 0.0765 eV, emission = 0.5165 eV
  far:  q/d = -2.8959, capture barrier = 3.3546 eV
F = 4.0 MV/cm: offset = -0.580 eV, S1*S2+(S1-S2)*offset = 0.01300 eV^2
  near: q/d = -0.9065, capture barrier = 0.3287 eV, emission = 0.9087 eV
  far:  q/d = -2.4268, capture barrier = 2.3557 eV
ONE CROSSING (tangency)
offset = -0.6667 eV at F = 5.238 MV/cm
q/d = -1.6667, capture barrier = 1.1111 eV
Boltzmann factor of that barrier = 2.16e-19
NO CROSSING
F = 8.0 MV/cm: offset = -0.860 eV, S1*S2+(S1-S2)*offset = -0.02900 eV^2
OTHER TRAPS
S1, S2 = 0.25, 0.40 eV: tangency offset = 0.6667 eV, q/d = 2.6667, barrier = 1.7778 eV
amorphous oxide, S1, S2 = 2.5, 2.0 eV: tangency offset = -10.00 eV
  same F=0 offset and depth: field needed = 139 MV/cm
NEGLECTED: NUCLEAR TUNNELLING (overlap density, 1/eV)
F = 2.0 MV/cm: classical = 3.118e-01, quantum = 9.446e-01 (width 0.04 eV), 9.974e-01 (0.05 eV)
F = 4.0 MV/cm: classical = 2.922e-05, quantum = 2.358e-01 (width 0.04 eV), 2.368e-01 (0.05 eV)
F = 8.0 MV/cm: classical = 0.000e+00, quantum = 1.428e-03 (width 0.04 eV), 1.729e-03 (0.05 eV)
NEGLECTED: CUBIC TERM, V1 = S1 x^2 (1 + c x), x = q/d
c = -0.02: local threshold offset = -0.6355 eV, field = 4.793 MV/cm
c = +0.02: local threshold offset = -0.7140 eV, field = 5.915 MV/cm
threshold disappears for c above 0.0375
NEGLECTED: CHANNEL AND TUNNELLING, at the tangency field
rough inputs: permittivity 3.5, channel mass 0.5 m_e, 2 valleys
  barrier 2.5 eV, barrier mass 0.5 m_e
sheet density = 1.01e+13 cm^-2; Fermi energy = 0.0114 eV
mean kinetic energy = 0.0325 eV; threshold field lower by 0.465 MV/cm
electron tunnelling factor to the trap = 4.45e-04
tangency field / breakdown field = 0.52
```
